# Optimum Thermopower of a Parabolic Band with Acoustic-Phonon Scattering

## Problem

A semiconductor conducts through one type of carrier in a three-dimensional parabolic band. Carriers are scattered by long-wavelength acoustic phonons through a deformation potential. The temperature $T$ and the band parameters are fixed, and doping moves the Fermi level.

1. Find the conductivity $\sigma$ and the thermopower $S$ as functions of the Fermi level.
2. Show that the power factor $S^2\sigma$ has one maximum, and that there $|S|\approx167\ \mu\mathrm{V/K}$ whatever the mass, the coupling strength and the temperature.
3. Apply the result to a p-type tellurium film 50 nm thick at 300 K. Use these rough typical inputs: two valence pockets, density-of-states mass $0.2\,m_e$ per pocket, nondegenerate hole mobility $500\ \mathrm{cm^2/Vs}$, gap 0.35 eV, relative permittivity 30, sound speed 2 km/s and optical-phonon energy 13 meV. Estimate the main effects that the model leaves out.

## Solution

### Conventions and scattering law

Energy $E$ is measured from the band edge into the band, so hole energies are counted downward. The Fermi level $\mu$ is measured in the same way. Let

$$x=\frac{E}{k_BT},\qquad \eta=\frac{\mu}{k_BT},\qquad f=\frac1{1+e^{x-\eta}} .$$

A negative $\eta$ places the Fermi level in the gap. The carrier charge is $ze$, with $z=+1$ for holes and $z=-1$ for electrons.

A longitudinal phonon of wavevector $q$ and frequency $\omega=v_sq$ shifts the band edge by the deformation potential $\Xi$ times the local dilation. In a crystal of volume $V$ and mass density $\rho$, the squared matrix element for absorption is

$$|M|^2=\frac{\Xi^2\hbar q^2}{2\rho V\omega}\,n_q .$$

For emission, $n_q$ is replaced by $n_q+1$. If $\hbar\omega\ll k_BT$, both occupation factors are close to $k_BT/\hbar\omega$. Each squared element becomes $\Xi^2k_BT/(2\rho v_s^2V)$, and $q$ has cancelled. Neglecting the phonon energy in the energy balance and adding the two processes, the golden rule gives

$$\frac1\tau=\frac{2\pi}{\hbar}\frac{\Xi^2k_BT}{\rho v_s^2}\,g_1(E),\qquad g_1=\frac{(2m)^{3/2}\sqrt E}{4\pi^2\hbar^3}.$$

Here $g_1$ is the density of states per volume for one spin and one pocket, because these phonons change neither. All final directions are equally likely, so the mean final velocity is zero and one collision removes the memory of the initial velocity. Thus $\tau$ is also the relaxation time of the current, and

$$\tau=\tau_1x^{-1/2},\qquad \tau_1\propto T^{-3/2}.$$

One factor $T^{-1}$ comes from the phonon number and $T^{-1/2}$ from $\sqrt E=\sqrt{k_BTx}$.

### Conductivity and thermopower

Let a field $\mathcal E$ and a temperature gradient act along one axis, with $\nabla$ the derivative along it. To first order, the steady Boltzmann equation gives the change of occupation

$$\delta f=\tau v\left(-\frac{\partial f}{\partial E}\right)\left[ze\mathcal E-\nabla\mu-\frac{E-\mu}{T}\nabla T\right].$$

The last two terms come from differentiating $f$ in space. Define $\mathcal E^*=\mathcal E-\nabla\mu/(ze)$, the field that a voltmeter registers. Multiplying $\delta f$ by $zev$ and summing over states gives

$$j=\int\Sigma(E)\left(-\frac{\partial f}{\partial E}\right)\left[\mathcal E^*-\frac{E-\mu}{zeT}\nabla T\right]dE,\qquad \Sigma=e^2\langle v^2\rangle\tau g .$$

The mean square velocity along one axis is $\langle v^2\rangle=2E/(3m)$, and $g=2N_vg_1$ counts two spins and $N_v$ pockets. The powers of energy in $\Sigma$ combine as

$$x\cdot x^{-1/2}\cdot x^{1/2}=x .$$

With $w=-\partial f/\partial x$, the conductivity is therefore $\sigma=\sigma_0\int_0^\infty xw\,dx$. Collecting the factors,

$$\sigma_0=\frac{e^2\tau_1}{m}\,\frac23\,\frac{N_v(2mk_BT)^{3/2}}{2\pi^2\hbar^3}.$$

Introduce the effective density of states $N_c=2N_v(mk_BT/2\pi\hbar^2)^{3/2}$. Since $(2mk_BT)^{3/2}=8\pi^{3/2}\hbar^3N_c/(2N_v)$, the last fraction equals $2N_c/\sqrt\pi$, and

$$\sigma_0=eN_c\mu_0,\qquad \mu_0=\frac{4}{3\sqrt\pi}\frac{e\tau_1}{m}.$$

At low density $\sigma\to\sigma_0e^\eta$, while the carrier density tends to $N_ce^\eta$. Hence $\mu_0$ is the nondegenerate mobility. For temperature-independent mass and elastic constants, $N_c\propto T^{3/2}$ cancels $\mu_0\propto T^{-3/2}$, so $\sigma_0$ does not depend on temperature.

Integration by parts gives

$$F_0\equiv\int_0^\infty xw\,dx=\int_0^\infty f\,dx=\ln(1+e^\eta),$$

$$\int_0^\infty x^2w\,dx=2F_1,\qquad F_1\equiv\int_0^\infty xf\,dx .$$

The boundary terms vanish at both ends. With no current, $S=\mathcal E^*/\nabla T$ is the mean of $(E-\mu)/(zeT)$ weighted by $\Sigma w$:

$$S=z\frac{k_B}{e}s,\qquad s=\frac{2F_1}{F_0}-\eta .$$

Holes give a positive and electrons a negative thermopower of equal size. The answer to part 1 is thus $\sigma=\sigma_0F_0(\eta)$ together with this $S$.

### Condition for the maximum

At fixed $T$, only $P=F_0s^2$ varies with doping. Because $f$ depends on $x-\eta$, $\partial f/\partial\eta=w$, and therefore

$$F_1'=F_0,\qquad F_0'=p\equiv\frac1{1+e^{-\eta}},\qquad p'=p(1-p).$$

A prime on these functions means $d/d\eta$, and $p$ is the occupation at the band edge. Define $N=F_0s=2F_1-\eta F_0$, so $P=N^2/F_0$. Its derivative is

$$N'=2F_0-F_0-\eta p=F_0-\eta p .$$

Using $F_0=-\ln(1-p)$ and $\eta=\ln p-\ln(1-p)$,

$$N'=-p\ln p-(1-p)\ln(1-p)>0 .$$

Since $N\to0$ as $\eta\to-\infty$, $N$ is positive everywhere. Now

$$P'=\frac{N(2N'F_0-Np)}{F_0^2},$$

and the bracket is

$$2F_0(F_0-\eta p)-p(2F_1-\eta F_0)=2F_0^2-\eta pF_0-2pF_1=pK,$$

$$K=\frac{2F_0^2}{p}-\eta F_0-2F_1 .$$

So $P'=NpK/F_0^2$ has the sign of $K$. Setting $K=0$ and multiplying by $p/F_0$ gives the optimum condition

$$2F_0=p\left(\eta+\frac{2F_1}{F_0}\right).$$

### Why there is one maximum

First take the two ends. For $\eta\to-\infty$, $F_0$, $F_1$ and $p$ all approach $e^\eta$, so $K\approx-\eta e^\eta$, which tends to zero from above.

For large positive $\eta$, use

$$F_1(\eta)+F_1(-\eta)=\frac{\eta^2}{2}+\frac{\pi^2}{6}.$$

The derivative of the left side is $F_0(\eta)-F_0(-\eta)=\eta$, as required. The constant follows at $\eta=0$, where expanding $f$ in powers of $e^{-x}$ gives $F_1(0)=1-\tfrac14+\tfrac19-\dots=\pi^2/12$. Thus $F_1\to\eta^2/2+\pi^2/6$, $F_0\to\eta$, $p\to1$ and

$$K\to2\eta^2-\eta^2-\eta^2-\frac{\pi^2}{3}=-\frac{\pi^2}{3}.$$

Hence $K$ crosses zero. To count the crossings, differentiate it:

$$K'=4F_0-\frac{2F_0^2(1-p)}p-F_0-\eta p-2F_0
=F_0-\eta p-\frac{2F_0^2(1-p)}p .$$

Take $y=F_0$ as variable. It rises from 0 to infinity with $\eta$, and $e^\eta=e^y-1$, $p=1-e^{-y}$, $\eta=y+\ln(1-e^{-y})$. Dividing $K'$ by $p$ gives

$$\frac{K'}p=Q(y)=B-2C,$$

$$B=\frac{y}{e^y-1}-\ln(1-e^{-y}),\qquad C=\frac{y^2e^y}{(e^y-1)^2}.$$

The first term of $B$ is $y/p-y=y(1-p)/p$. Differentiating with respect to $y$,

$$\frac{dB}{dy}=\frac1{e^y-1}-\frac{ye^y}{(e^y-1)^2}-\frac1{e^y-1}=-\frac Cy,$$

$$\frac{dC}{dy}=C\left(\frac2y+1-\frac{2e^y}{e^y-1}\right)=C\left(\frac2y-\coth\frac y2\right).$$

It follows that

$$\frac{dQ}{dy}=\frac Cy\left(2y\coth\frac y2-5\right).$$

The derivative of $y\coth(y/2)$ is $(\sinh y-y)/[2\sinh^2(y/2)]>0$. The bracket therefore rises steadily from $4-5=-1$ to infinity and changes sign once. As $y\to0$, $Q\to+\infty$ through the logarithm, while $C\to1$. As $y\to\infty$, $Q\to0$. So $Q$ falls from infinity to a minimum and then rises towards zero. It must be negative at the minimum and beyond, and it has one zero. Numerically, the zero is at $y=0.379$ and the minimum at $y=1.776$.

Hence $K$ rises from zero and then falls to $-\pi^2/3$. It vanishes once, changing from positive to negative, and $P$ has a single maximum.

### The optimum value

Solving $K=0$ numerically gives

$$\eta=0.6681,\quad F_0=1.0820,\quad F_1=1.4095,\quad p=0.6611 .$$

Both sides of the optimum condition are then 2.164. A direct maximization of the power factor, with the transport integrals evaluated numerically, also gives $\eta=0.6681$. The thermopower is

$$s=\frac{2(1.4095)}{1.0820}-0.6681=1.937,$$

$$|S|=1.937\times86.173\ \mu\mathrm{V/K}=166.9\ \mu\mathrm{V/K}.$$

This is the required 167 microvolts per kelvin. The function $P(\eta)$ contains no mass, pocket number, coupling or temperature. These can affect only the prefactor $\sigma_0$, so they leave this value unchanged.

The limits show the competition behind the maximum. Deep in the gap, $s\to2-\eta$ and $P\to e^\eta(2-\eta)^2$: each carrier transports much energy relative to the Fermi level, but carriers are few. Far inside the band,

$$s\to\frac{\eta^2+\pi^2/3}{\eta}-\eta=\frac{\pi^2}{3\eta},\qquad P\to\frac{\pi^4}{9\eta}.$$

There conductivity grows in proportion to $\eta$, but $S^2$ falls faster.

Extending the nondegenerate formula to its own maximum gives $(2-\eta)-2=0$, hence $\eta=0$, $s=2$ and 172 $\mu$V/K. This close agreement is accidental: the full expression at $\eta=0$ gives 204.5 $\mu$V/K. The optimum lies where neither limit is accurate.

The maximum is broad:

| $\eta$ | $\lvert S\rvert$ ($\mu$V/K) | $P/P_{\max}$ |
|---:|---:|---:|
| −2 | 350.2 | 0.516 |
| 0 | 204.5 | 0.961 |
| 1 | 150.9 | 0.991 |
| 2 | 112.4 | 0.891 |
| 4 | 68.2 | 0.620 |

At least 95 percent of the maximum is kept for $|S|$ between 129 and 210 $\mu$V/K. At fixed temperature and band parameters, this corresponds to carrier densities from 0.565 to 1.720 times the optimum.

An ellipsoidal pocket does not alter the thermopower if $\tau$ depends on energy alone. Rescaling each wavevector component by the square root of its mass makes the energy surface a sphere, and $\langle v_i^2\rangle=2E/(3m_i)$. The factor $1/m_i$ changes the conductivity along axis $i$ but cancels from the weighted mean in $S$. For a mass ratio of 2, a direct wavevector sum gives a conductivity ratio of 2.000 and 166.93 $\mu$V/K along both axes.

### Tellurium film

At 300 K, $k_BT=25.85$ meV. The Fermi level should lie $0.6681\times25.85=17.3$ meV inside the valence band. The given mass and pocket number yield $N_c=4.489\times10^{18}\ \mathrm{cm^{-3}}$. The hole density is

$$n_h=N_c\frac2{\sqrt\pi}\int_0^\infty\sqrt x\,f\,dx
=5.65\times10^{18}\ \mathrm{cm^{-3}}.$$

The conductivity follows from

$$\sigma_0=eN_c\mu_0=359.6\ \mathrm{S/cm},$$

$$\sigma=359.6\times1.0820=389.1\ \mathrm{S/cm}.$$

The mobility $\sigma/(en_h)$ is 430 $\mathrm{cm^2/Vs}$. It is below $\mu_0$ because degeneracy shifts the conducting holes to higher energies, where $\tau$ is shorter. The power factor is

$$S^2\sigma=(166.93\times10^{-6})^2(389.1)\ \mathrm{W/(cm\,K^2)}
=10.8\ \mu\mathrm{W/(cm\,K^2)},$$

or 1.08 $\mathrm{mW/(m\,K^2)}$. The extra digits allow comparison with the numerical output; the rough inputs support only about 1 $\mathrm{mW/(m\,K^2)}$.

### Effects left out

Each estimate below adds or replaces one effect and leaves the others out.

**Nonparabolicity.** Suppose $E(1+E/E_g)=\hbar^2k^2/2m$, with the band-edge mass and phonon coupling held fixed and the change of wavefunction overlap neglected. Since $\tau$ is inversely proportional to the density of states, $\Sigma\propto v^2$:

$$\Sigma\propto\frac{x(1+ax)}{(1+2ax)^2},\qquad a=\frac{k_BT}{E_g}=0.074 .$$

Energetic holes are slower than in a parabolic band. The optimum moves to $\eta=-0.07$ and 184 $\mu$V/K, and the maximum power factor falls to 0.50 of the parabolic value. Much of this fall comes from holding the coupling fixed, which lowers the nondegenerate mobility from 500 to about 275 $\mathrm{cm^2/Vs}$. If the coupling is instead adjusted to keep the mobility at the given 500 $\mathrm{cm^2/Vs}$, the optimum $\eta$ and $S$ are the same, but the maximum power factor is 0.91 of the parabolic value. The neglected overlap enters at the same order in $a$ and weakens the scattering of energetic holes. Multiplying the rate by the two-band factor $[(1+ax)^2+(ax)^2/3]/(1+2ax)^2$ gives an optimum of 177 $\mu$V/K and, at fixed coupling, 0.73 of the parabolic maximum. The alternative factor $1-8ax(1+ax)/[3(1+2ax)^2]$ gives about 175 $\mu$V/K and 0.83.

**Ionized dopants.** Assume one singly charged dopant per hole. With static permittivity $\varepsilon$, screened Coulomb scattering in the Born approximation gives

$$\frac1{\tau_I}=\frac{2\pi}{\hbar}n_h\left(\frac{e^2}{\varepsilon}\right)^2g_1\,\frac12\int_{-1}^{1}\frac{(1-c)\,dc}{[2k^2(1-c)+q_s^2]^2},$$

where $c$ is the cosine of the scattering angle, $2k^2(1-c)$ is the squared momentum transfer divided by $\hbar^2$, and $q_s^2=(e^2/\varepsilon)\,\partial n_h/\partial\mu$. The factor $1-c$ is the fractional loss of forward velocity. At $E=k_BT$ and the original optimum density, this rate is 0.53 of the acoustic rate, so it is not small.

Adding the rates at unchanged $\eta$ raises $|S|$ to 184 $\mu$V/K but leaves the power factor at 0.999 of its former value. When $\eta$ and the dopant density are varied together, the optimum is at $\eta=0.99$ and 169 $\mu$V/K, with a power factor 1.006 times the acoustic maximum. The Born approximation is only marginal here: the screening length is 3.3 nm, the effective Bohr radius $a_B$ is 7.9 nm, and $2/(q_sa_B)=0.83$. Partial-wave phase shifts for the same attractive screened potential raise the rate at $E=k_BT$ from 0.53 to 0.67 of the acoustic rate. They give 188 $\mu$V/K and 1.007 at the original $\eta$, and about 171 $\mu$V/K and 1.02 near $\eta=1$. The power factor still changes by only a few percent at most near the optimum.

Extra scattering can raise the power factor because slow carriers reduce the mean transported energy. For a transport function $\phi(x)$, $P=\left[\int\phi(x-\eta)w\,dx\right]^2/\int\phi w\,dx$. A small change $\delta\phi$ gives

$$\delta P=s\int w\,\delta\phi\,[2(x-\eta)-s]\,dx .$$

Suppressing carriers below $x=\eta+s/2$ therefore increases $P$; suppressing those above it decreases $P$. Relative to acoustic scattering, screened Coulomb scattering is strongest for slow carriers, and the two contributions nearly balance here.

**Optical phonons.** For nonpolar phonons of energy $\hbar\omega_0=bk_BT$ and occupation $n_0$, the linearized rate is

$$\frac1\tau\propto n_0\sqrt{x+b}\,\frac{1-f(x+b)}{1-f(x)}+(n_0+1)\sqrt{x-b}\,\frac{1-f(x-b)}{1-f(x)},$$

with the second term absent for $x<b$. The square roots count final states, and the ratios account for exclusion. If this were the sole mechanism, the optimum would be 164 $\mu$V/K. As $b\to0$ the rate becomes proportional to $\sqrt x$, as for acoustic phonons. Here $b=0.50$, and the optimum thermopower is still close to the acoustic value. Polar coupling is not included.

**Film surfaces.** The mean free path is

$$\ell=v\tau=\sqrt{\frac{2k_BTx}{m}}\,\frac{\tau_1}{\sqrt x}=\sqrt{\frac{2k_BT}{m}}\,\tau_1=16.1\ \mathrm{nm},$$

independent of energy. At the Fermi level $k\ell\approx5$ and $\hbar/\tau\approx7$ meV. Adding the dopant rate brings these to about 2.6 and 13 meV, against a Fermi energy of 17 meV, so the Boltzmann treatment is only roughly valid for this example. Suppose both surfaces scatter diffusely. At distance $ud$ from the surface it left, a hole whose direction has cosine $c$ to the normal has recovered a fraction $1-e^{-ud/(\ell c)}$ of its bulk response. Averaging over the thickness $d$, with weight $1-c^2$ for the squared in-plane velocity,

$$\frac{\sigma_{\rm film}}{\sigma}=\frac32\int_0^1\!dc\,(1-c^2)\int_0^1\!du\,\left(1-e^{-ud/(\ell c)}\right)=0.88 .$$

At fixed $\eta$, the power factor falls by the same 12 percent. The factor is common to all energies, so $S$ and the optimum $\eta$ stay the same. The lowest confinement energy, $\pi^2\hbar^2/(2md^2)=0.75$ meV, is small beside $k_BT$, so many levels are occupied. Confinement is still not negligible. With hard walls and $\alpha=0.75/25.85=0.029$, the low-density sum over levels is $\sum_{n\ge1}e^{-\alpha n^2}\approx\tfrac12\sqrt{\pi/\alpha}-\tfrac12$. The last term lowers the hole density at fixed $\eta$ by about 10 percent from its bulk value at low density. At the optimum $\eta$ the reduction is about 8 percent. The surface estimate above omits this correction.

**Temperature and minority electrons.** Give the conduction band the same parameters as the valence band. At 300 K and the optimum, minority electrons change $S$ by about $-0.001\ \mu$V/K. If the hole density and gap are kept fixed while the film is heated to 450 K, $\eta$ falls to −0.14 and $|S|$ rises to 213 $\mu$V/K. Minority electrons then subtract about 0.25 $\mu$V/K. The film is now just outside the 95 percent window, because the optimum density itself grows as $T^{3/2}$.

**Phonon energy.** Backscattering at $E=k_BT$ involves an acoustic phonon of $2\hbar kv_s=0.97$ meV. The exact sum $2n_q+1$ is then 1.00012 times its high-temperature form $2k_BT/\hbar\omega$, which supports the equipartition approximation.

### Comparison with real films

Tellurium is a narrow-gap, naturally p-type semiconductor with an anisotropic valence band. Its crystal has no inversion centre, and spin–orbit coupling splits the highest valence band, whereas the model counts two spin states per pocket. Counting only one, with the same mass and mobility, would halve $N_c$, the optimum hole density and the power factor, but leave the acoustic optimum at 167 $\mu$V/K. The assumed mobility suits a good crystal; evaporated films with small grains can have much lower values. At fixed $N_c$ and $\eta$, a tenfold lower $\mu_0$ lowers the model power factor tenfold, to about 1 $\mu\mathrm{W/(cm\,K^2)}$. The optimum thermopower survives such a reduction if it is the same at all energies. Grain barriers that pass mainly energetic holes violate that condition, and their effect is not estimated here. The detailed shape of the valence-band edge is also omitted, so the nonparabolic estimate indicates a size rather than a prediction for tellurium.

As a doping guide, 167 $\mu$V/K is therefore useful when one nearly parabolic band dominates and acoustic phonons set the energy dependence of $\tau$. For this film, the estimated nonparabolicity, taken alone, moves the target to about 184 $\mu$V/K without the overlap change and to about 175–177 $\mu$V/K with it; combining it with the other effects would shift the target again. The numerical output below lists most of the values used.

## Values computed for the example and the checks

```
k/e = 86.173 uV/K
final-state ratio at 4x energy = 1.998
Q: zero at y = 0.3790, minimum at y = 1.7760
optimum eta = 0.6681
direct-search eta = 0.6681
F0 = 1.0820, F1 = 1.4095
occupation p at band edge = 0.6611
s = 1.9372, P = 4.0603
optimum |S| = 166.93 uV/K
eta, |S| in uV/K, P/Pmax:
  -2, 350.2, 0.516
  -1, 272.5, 0.771
  0, 204.5, 0.961
  1, 150.9, 0.991
  2, 112.4, 0.891
  4, 68.2, 0.620
95 percent limits: eta, |S| in uV/K, density/optimum:
  -0.092, 210.2, 0.565
  1.517, 129.2, 1.720
mass ratio 2: sigma ratio = 2.000
  |S| along two axes = 166.93, 166.93 uV/K
Te film: T = 300 K, thickness = 50 nm
pockets = 2, mass = 0.2 m_e
mu0 = 500 cm2/Vs, gap = 0.35 eV
relative permittivity = 30
kT = 25.85 meV, tau1 = 75.6 fs
Fermi level inside band = 17.3 meV
Nc = 4.489e+18 cm^-3
optimum hole density = 5.653e+18 cm^-3
sigma0 = 359.6 S/cm
sigma = 389.1 S/cm
mobility at optimum = 429.6 cm2/Vs
power factor = 10.84 uW/(cm K2)
  = 1.084 mW/(m K2)
dopant/acoustic rate at E=kT = 0.530
dopants, same eta: |S| = 184.1 uV/K
  power factor ratio = 0.999
new optima: eta, |S| in uV/K:
  with dopants: 0.986, 168.7
  nonparabolic: -0.066, 183.9
  optical only: 0.632, 163.8
new maximum/Pmax: dopants 1.006
  nonparabolic 0.499
optical phonon energy = 13 meV
minority shift at 300 K = -9.8e-04 uV/K
same density at 450 K: eta = -0.138
  |S| = 213.1 uV/K
  minority shift = -2.5e-01 uV/K
mean free path = 16.12 nm
diffuse-film sigma/bulk sigma = 0.880
lowest confinement energy = 0.752 meV
sound speed = 2 km/s
largest acoustic quantum at E=kT = 0.97 meV
equipartition factor = 1.00012
```
